## Quasi-Fermi levels: mass action and currents out of equilibrium

### Premises and conventions

Energies are electron energies and increase upward. The elementary charge is $q>0$, $\phi$ is the electrostatic potential, and $\boldsymbol{\mathcal E}=-\nabla\phi$ is the electric field. $\mathbf J_n$ and $\mathbf J_p$ are electrical current densities, so each points along the flow of positive charge. The derivation rests on these premises:

1. The lattice has a uniform temperature $T$, and the crystal has a uniform composition. The densities of states, measured from the local band edges, and the gap $E_g=E_c-E_v$ are therefore independent of position.
2. The potential varies slowly enough for a local band picture: $E_c(\mathbf r)=\text{const}-q\phi(\mathbf r)$ and $E_v=E_c-E_g$.
3. The electrons within the conduction band are thermalised with the lattice, and so are those within the valence band. The two bands need not be in equilibrium with each other.
4. Both carrier gases are non-degenerate.
5. Each carrier current is the sum of drift and diffusion, with scalar mobilities $\mu_n,\mu_p$ and diffusion coefficients $D_n,D_p$. The relation between $D$ and $\mu$ that holds in equilibrium is also taken to hold in the driven state.

### One Fermi function for each band

Let $f(E)$ be the occupation probability of a conduction-band state. Thermalisation at fixed electron density means that the free energy is minimal under the constraint of that density. For independent electrons, with a Lagrange multiplier $F_n$, the contribution of one state to the function to be minimised is

$$
Ef+kT\left[f\ln f+(1-f)\ln(1-f)\right]-F_n f .
$$

Its derivative with respect to $f$ must vanish:

$$
E-F_n+kT\ln\frac{f}{1-f}=0
\quad\Longrightarrow\quad
f(E)=\frac{1}{1+e^{(E-F_n)/kT}} .
$$

The second derivative, $kT/[f(1-f)]$, is positive, so this is a minimum. The multiplier $F_n$ is the electron quasi-Fermi level. The same argument for the valence band, at its own fixed electron density, gives a second multiplier $F_p$. The probability that a valence-band state is empty is then

$$
1-f_v(E)=\frac{1}{1+e^{(F_p-E)/kT}} .
$$

Since the two densities are separate constraints, $F_n$ and $F_p$ may differ.

### Carrier densities

Non-degeneracy means $E_c-F_n\gg kT$ and $F_p-E_v\gg kT$. For a conduction-band state, put $b=e^{-(E-F_n)/kT}$. Then $f=b/(1+b)$, and replacing $f$ by $b$ makes a relative error $(b-f)/f=b$, which is at most $e^{-(E_c-F_n)/kT}$. With this replacement, and with $\varepsilon=E-E_c$,

$$
n=\int_0^\infty g_c(\varepsilon)\,e^{-(E_c+\varepsilon-F_n)/kT}\,d\varepsilon
=N_c\,e^{(F_n-E_c)/kT},
\qquad
N_c=\int_0^\infty g_c(\varepsilon)\,e^{-\varepsilon/kT}\,d\varepsilon .
$$

Counting energy downward from $E_v$ gives, in the same way,

$$
p=N_v\,e^{(E_v-F_p)/kT}.
$$

By premise 1, $N_c$ and $N_v$ do not depend on position. For a parabolic band with density-of-states mass $m_c$, in which spin and all valleys are included,

$$
g_c(\varepsilon)=\frac{1}{2\pi^2}\left(\frac{2m_c}{\hbar^2}\right)^{3/2}\sqrt{\varepsilon}.
$$

The integral $\int_0^\infty\sqrt\varepsilon\,e^{-\varepsilon/kT}d\varepsilon=\tfrac{\sqrt\pi}{2}(kT)^{3/2}$ then yields

$$
N_c=2\left(\frac{m_c kT}{2\pi\hbar^2}\right)^{3/2},
$$

and $N_v$ follows with the hole mass $m_v$. The parabolic form is needed only for the numerical illustration; the general results below use only the constancy of $N_c$ and $N_v$.

### Non-equilibrium mass action

The product of the two densities is

$$
np=N_cN_v\,e^{-(E_c-E_v)/kT}\,e^{(F_n-F_p)/kT}.
$$

In equilibrium both bands share one Fermi level, so $F_n=F_p$ and the last factor is 1. The remaining product defines the intrinsic density,

$$
n_i^2=N_cN_v\,e^{-E_g/kT},
$$

which is the value of $n=p$ in a neutral undoped crystal in equilibrium. Hence

$$
\boxed{\,np=n_i^2\,\exp\!\left(\frac{F_n-F_p}{kT}\right)}
\qquad\text{or}\qquad
F_n-F_p=kT\ln\frac{np}{n_i^2}.
$$

The logarithm fixes the sign: $np<n_i^2$ holds precisely when $F_n$ lies below $F_p$. The local potential has cancelled, because it shifts $E_c$ and $E_v$ equally.

### The Einstein relation

Premise 5 reads

$$
\mathbf J_n=q\mu_n n\boldsymbol{\mathcal E}+qD_n\nabla n,
\qquad
\mathbf J_p=q\mu_p p\boldsymbol{\mathcal E}-qD_p\nabla p .
$$

The diffusion terms have opposite signs because both species diffuse toward lower density but carry opposite charges. From $E_c=\text{const}-q\phi$ it follows that

$$
\nabla E_c=\nabla E_v=-q\nabla\phi=q\boldsymbol{\mathcal E}.
$$

Consider an equilibrium state with a built-in field. The common Fermi level is uniform, so $\nabla n=-n\nabla E_c/kT=-nq\boldsymbol{\mathcal E}/kT$. By detailed balance the electron current vanishes at each point:

$$
0=qn\boldsymbol{\mathcal E}\left(\mu_n-\frac{qD_n}{kT}\right)
\quad\Longrightarrow\quad
D_n=\frac{kT}{q}\mu_n .
$$

For holes, $\nabla p=pq\boldsymbol{\mathcal E}/kT$ in equilibrium, and $\mathbf J_p=0$ gives $D_p=(kT/q)\mu_p$.

### The current law

Out of equilibrium the quasi-Fermi levels may vary in space. Differentiating the electron density at constant $N_c$ and $T$ gives

$$
\nabla n=\frac{n}{kT}\left(\nabla F_n-\nabla E_c\right)
=\frac{n}{kT}\left(\nabla F_n-q\boldsymbol{\mathcal E}\right).
$$

Insert this and $qD_n=\mu_n kT$ into the electron current:

$$
\mathbf J_n=q\mu_n n\boldsymbol{\mathcal E}+\mu_n n\left(\nabla F_n-q\boldsymbol{\mathcal E}\right)
=\mu_n n\nabla F_n .
$$

For holes,

$$
\nabla p=\frac{p}{kT}\left(q\boldsymbol{\mathcal E}-\nabla F_p\right),
\qquad
\mathbf J_p=q\mu_p p\boldsymbol{\mathcal E}-\mu_p p\left(q\boldsymbol{\mathcal E}-\nabla F_p\right)
=\mu_p p\nabla F_p .
$$

The drift term has cancelled in both cases, and

$$
\boxed{\,\mathbf J_n=\mu_n n\nabla F_n,\qquad \mathbf J_p=\mu_p p\nabla F_p\,}
$$

Here $F_n$ and $F_p$ are energies, so no further factor $q$ appears. With positive density and mobility, a carrier's current vanishes at a point precisely when the gradient of its quasi-Fermi level vanishes there. Both currents have a plus sign because both levels are measured on the electron-energy scale.

### Illustration: a reverse-biased silicon junction

Consider a one-dimensional model of the depletion region of a silicon p-i-n junction at 300 K. The undoped layer extends from $x=0$ on the p side to $x=W$ on the n side, with an assumed width $W=$ 10000 nm. Under reverse bias the field points from the n side to the p side, so $\mathcal E_x=-\mathcal E_0$; it is assumed uniform, with $\mathcal E_0=$ 2000 V/cm. Electron–hole pairs are generated at an assumed uniform net rate $G=$ 10¹⁶ cm$^{-3}$ s$^{-1}$. The mobilities are assumed constant, $\mu_n=$ 1000 and $\mu_p=$ 400 cm$^2$ V$^{-1}$ s$^{-1}$. It is further assumed that no electron current enters at $x=0$ and no hole current at $x=W$.

**Currents.** In the steady state, particle conservation requires $dJ_n/dx=-qG$ and $dJ_p/dx=qG$. With the boundary conditions,

$$
J_n=-qGx,\qquad J_p=-qG(W-x).
$$

Their sum, $-qGW$, is uniform and flows from the n side to the p side.

**Densities.** Let $\lambda=kT/(q\mathcal E_0)$. The electron drift–diffusion equation becomes

$$
\frac{dn}{dx}-\frac{n}{\lambda}=-\frac{G}{\mu_n\mathcal E_0}\frac{x}{\lambda}.
$$

A particular solution is $G(x+\lambda)/(\mu_n\mathcal E_0)$, and the homogeneous solution is proportional to $e^{x/\lambda}$. Reflection of the layer gives the hole solution, so that

$$
n=\frac{G(x+\lambda)}{\mu_n\mathcal E_0}+C_n e^{-(W-x)/\lambda},
\qquad
p=\frac{G(W-x+\lambda)}{\mu_p\mathcal E_0}+C_p e^{-x/\lambda}.
$$

The exponential terms carry no current, since drift and diffusion cancel in them. Their coefficients follow from the edge densities $n(W)=p(0)=n_e$, with an assumed $n_e=$ 10¹² cm$^{-3}$:

$$
C_n=n_e-\frac{G(W+\lambda)}{\mu_n\mathcal E_0},
\qquad
C_p=n_e-\frac{G(W+\lambda)}{\mu_p\mathcal E_0}.
$$

Here $\lambda=$ 129 nm. At the midplane $x=W/2$ the densities are $n=$ 2.56 × 10⁶ cm$^{-3}$ and $p=$ 6.41 × 10⁶ cm$^{-3}$.

**Intrinsic density.** The compiled gap of silicon is $E_g=$ 1.12 eV at 300 K (Wing 2021). With assumed density-of-states masses of 1.1 electron masses for the conduction band and 0.9 for the valence band, the model has $N_c=$ 2.90 × 10¹⁹ cm$^{-3}$, $N_v=$ 2.14 × 10¹⁹ cm$^{-3}$ and $n_i=$ 9.74 × 10⁹ cm$^{-3}$.

**Splitting.** The mass-action ratio at the midplane is $np/n_i^2=$ 1.73 × 10⁻⁷, which is below 1. Therefore

$$
F_n-F_p=kT\ln\frac{np}{n_i^2}=\text{−0.402}\ \text{eV},
$$

so the electron quasi-Fermi level lies below that of the holes. The distances to the band edges are $E_c-F_n=$ 0.777 eV and $F_p-E_v=$ 0.746 eV. Both exceed $20\,kT$, in accordance with the premise of non-degeneracy.

**Gradient.** The electron current at the midplane is $J_n=-qGW/2=$ −8.01 × 10⁻⁷ A/cm$^2$. The current law gives

$$
\frac{dF_n}{dx}=\frac{J_n}{\mu_n n}=\text{−0.195}\ \text{meV/nm}.
$$

In this model the midplane of the reverse-biased layer thus has $np<n_i^2$, an inverted order of the quasi-Fermi levels, and an electron quasi-Fermi level that falls toward the n side.